\section*{Activation energies of a compensated double donor}

A double donor can release two electrons, and acceptors remove some of them before any reach the conduction band. The slope of $\ln n$ against reciprocal temperature therefore depends on how many acceptors there are per donor. The derivation below gives this slope for a model of thermal double donors in boron-doped Czochralski silicon.

\subsection*{Premises and conventions}

\begin{enumerate}
\item The crystal is homogeneous, electrically neutral and in thermal equilibrium at temperature $T$, with $\beta=1/(k_{\mathrm B}T)$.
\item There are $N$ independent double donors per unit volume. Each is in one of the charge states $D^{0}$, $D^{+}$ or $D^{2+}$, holding two, one or no electrons.
\item Each charge state is represented by its ground level. The two electrons of $D^{0}$ form a spin singlet (one state), the electron of $D^{+}$ has two spin states, and $D^{2+}$ has one state.
\item Lifting an electron from $D^{0}$ to the conduction band edge $E_c$ costs $E_1$. Lifting the remaining electron from $D^{+}$ to $E_c$ costs $E_2$. Both energies are independent of temperature, and $0<E_1<E_2$.
\item The conduction electrons are nondegenerate and the band is parabolic, so that $n=N_c\,e^{\beta(\mu-E_c)}$ with Fermi level $\mu$ and $N_c\propto T^{3/2}$.
\item The $N_A$ boron acceptors per unit volume each carry one negative charge, and $0<N_A<2N$. Holes and other charged centres are left out of the charge balance.
\end{enumerate}

Two slopes are used. The activation energy $E_a$ is $-\partial\ln n/\partial\beta$ taken at fixed $N_c$. The raw slope $S$ is the full derivative $-d\ln n/d\beta$, which includes the temperature dependence of $N_c$.

\subsection*{Step 1: occupation of the charge states}

Take the energy of $D^{2+}$ as zero. By premise 4, $D^{+}$ then has energy $E_c-E_2$ and $D^{0}$ has energy $2E_c-E_1-E_2$. A state with $m$ electrons and energy $E$ has the grand canonical weight $e^{\beta(m\mu-E)}$. With the state counts of premise 3, the weights are
\begin{equation}
w_{2}=1,\qquad
w_{1}=2\,e^{\beta(\mu-E_c+E_2)},\qquad
w_{0}=e^{\beta(2\mu-2E_c+E_1+E_2)},
\end{equation}
where the subscript is the charge number of the centre. Premise 5 gives $e^{\beta(\mu-E_c)}=n/N_c$. Define
\begin{equation}
K_1=2N_c\,e^{-\beta E_1},\qquad K_2=\frac{N_c}{2}\,e^{-\beta E_2}.
\label{eq:K}
\end{equation}
Then $w_1=n/K_2$ and $w_0=n^2/(K_1K_2)$. Multiplying all three weights by $K_1K_2$ and normalising gives the fractions of centres in each state:
\begin{equation}
f_0=\frac{n^2}{Z},\qquad f_1=\frac{K_1n}{Z},\qquad f_2=\frac{K_1K_2}{Z},\qquad Z=n^2+K_1n+K_1K_2 .
\label{eq:f}
\end{equation}
Division of neighbouring fractions gives the two mass-action laws and, from them, a relation free of $n$:
\begin{equation}
\frac{n f_1}{f_0}=K_1,\qquad \frac{n f_2}{f_1}=K_2,\qquad
f_0f_2=\frac{K_2}{K_1}\,f_1^2 .
\label{eq:mass}
\end{equation}
The factor 2 in $K_1$ and the factor $1/2$ in $K_2$ both come from the two spin states of $D^{+}$.

\subsection*{Step 2: charge balance}

The mean charge number of a centre is $\bar q=f_1+2f_2$. Since $f_0+f_1+f_2=1$, it can also be written
\begin{equation}
\bar q=1+f_2-f_0 .
\label{eq:q}
\end{equation}
Neutrality equates the negative charge of electrons and acceptors to the positive charge of the donors:
\begin{equation}
n+N_A=N\bar q .
\label{eq:neutral}
\end{equation}

\subsection*{Step 3: the slope at any temperature}

Let $n$, $K_1$ and $K_2$ change by small amounts, and write
\begin{equation}
a=d\ln K_1-d\ln n,\qquad b=d\ln K_2-d\ln n .
\end{equation}
The mass-action laws give $d\ln f_1=d\ln f_0+a$ and $d\ln f_2=d\ln f_0+a+b$. The fractions add up to one, so $f_0\,d\ln f_0+f_1\,d\ln f_1+f_2\,d\ln f_2=0$, which yields
\begin{equation}
d\ln f_0=-(1-f_0)\,a-f_2\,b .
\end{equation}
Insert this in $d\bar q=f_1\,d\ln f_1+2f_2\,d\ln f_2$:
\begin{align}
d\bar q&=\bar q\,(d\ln f_0+a)+2f_2\,b\nonumber\\
&=\bar q\,(f_0a-f_2b)+2f_2\,b\nonumber\\
&=A_1\,a+A_2\,b,
\label{eq:dq}
\end{align}
with the positive weights
\begin{equation}
A_1=\bar q f_0,\qquad A_2=(2-\bar q)f_2 .
\label{eq:A}
\end{equation}

Two results follow. First, at fixed $K_1$ and $K_2$ one has $a=b=-d\ln n$, so $\bar q$ falls as $n$ rises. The left side of \eqref{eq:neutral} rises with $n$. At $n\to0$ the right side is $2N>N_A$, and for $n>2N$ the left side is the larger. Neutrality therefore has one positive solution $n$.

Second, at fixed $N$ and $N_A$ neutrality requires $dn=N\,d\bar q$. Dividing by $N$ and collecting the terms in $d\ln n$ gives
\begin{equation}
\left(\frac nN+A_1+A_2\right)d\ln n=A_1\,d\ln K_1+A_2\,d\ln K_2 .
\end{equation}
At fixed $N_c$, equation \eqref{eq:K} gives $d\ln K_i=-E_i\,d\beta$. Hence
\begin{equation}
E_a=\frac{A_1E_1+A_2E_2}{n/N+A_1+A_2}.
\label{eq:Ea}
\end{equation}
If $N_c\propto T^{3/2}\propto\beta^{-3/2}$ is differentiated as well, $-d\ln K_i/d\beta=E_i+\tfrac32k_{\mathrm B}T$. The raw slope is therefore
\begin{equation}
S=\frac{A_1\left(E_1+\tfrac32k_{\mathrm B}T\right)+A_2\left(E_2+\tfrac32k_{\mathrm B}T\right)}{n/N+A_1+A_2}.
\label{eq:S}
\end{equation}

\subsection*{Step 4: low temperature with unequal concentrations}

As $T\to0$, $K_1$ and $K_2$ tend to zero. So does their ratio, because
\begin{equation}
\frac{K_2}{K_1}=\frac14\,e^{-\beta(E_2-E_1)} .
\end{equation}
The electron concentration also vanishes. To see this, note that neutrality gives $n<N\bar q$, while $Z>n^2$ gives $\bar q<K_1(n+2K_2)/n^2$. Together with $n<2N$ this means
\begin{equation}
n^3<NK_1(n+2K_2)<2NK_1(N+K_2)\to0 .
\end{equation}
Neutrality then fixes $\bar q\to N_A/N$. In addition, the last relation in \eqref{eq:mass} gives $f_0f_2\to0$, so at least one of the outer charge states must empty. Which one does so depends on the acceptor concentration.

\textbf{Case $0<N_A<N$.} Equation \eqref{eq:q} gives $f_0\ge1-\bar q\to1-N_A/N>0$. Hence $f_2\to0$, $f_0\to1-N_A/N$ and $f_1\to N_A/N$. The first mass-action law becomes
\begin{equation}
n\to K_1\,\frac{N-N_A}{N_A}.
\label{eq:low1}
\end{equation}
In \eqref{eq:Ea}, $A_1$ stays positive while $A_2$ and $n/N$ vanish, so $E_a\to E_1$.

\textbf{Case $N<N_A<2N$.} Now $f_2\ge\bar q-1\to N_A/N-1>0$. Hence $f_0\to0$, $f_2\to N_A/N-1$ and $f_1\to2-N_A/N$. The second mass-action law becomes
\begin{equation}
n\to K_2\,\frac{2N-N_A}{N_A-N}.
\label{eq:low2}
\end{equation}
Here $A_2$ stays positive while $A_1$ and $n/N$ vanish, so $E_a\to E_2$.

In the first case the acceptors have taken part of the first electrons, and the band is fed from $D^{0}$. In the second they have taken all the first electrons and part of the second ones, and the band is fed from $D^{+}$.

Solved for the compensation ratio, the two limits read
\begin{equation}
\frac{N_A}{N}=\frac{K_1}{K_1+n}\quad(N_A<N),\qquad
\frac{N_A}{N}=\frac{n+2K_2}{n+K_2}\quad(N<N_A<2N).
\end{equation}
The slope tells which of the two applies, and the magnitude of $n$ then gives the ratio.

\subsection*{Step 5: equal concentrations}

For $N_A=N$, neutrality reads $\bar q=1+n/N$. Comparison with \eqref{eq:q} gives
\begin{equation}
f_2-f_0=\frac nN .
\label{eq:diff}
\end{equation}
Insert the fractions \eqref{eq:f} and multiply by $NZ$:
\begin{equation}
N(K_1K_2-n^2)=n(n^2+K_1n+K_1K_2).
\end{equation}
Collecting the terms with $K_1K_2$ on one side leaves a cubic equation for $n$:
\begin{equation}
n^2(K_1+N+n)=K_1K_2(N-n).
\label{eq:cubic}
\end{equation}
Division by $K_1$ and a rearrangement bring it to the form
\begin{equation}
n^2\left(1+\frac N{K_1}\right)=NK_2\;\frac{1-n/N}{1+n/(N+K_1)} .
\label{eq:ratio}
\end{equation}
The last fraction is below one, so $n^2<NK_2$. If $K_2\ll N$, it follows that $n\ll N$, the fraction tends to one, and
\begin{equation}
n^2\left(1+\frac N{K_1}\right)\simeq NK_2\qquad(K_2\ll N).
\label{eq:reduced}
\end{equation}

For the activation energy, let $K_2\ll K_1$ hold as well. Equation \eqref{eq:diff} shows $f_0<f_2$, so the last relation in \eqref{eq:mass} gives $f_0^2<K_2/K_1$ and $f_0$ is small. Then $f_2=f_0+n/N$ is small too, and $f_1\simeq1$. With $\bar q\simeq1$ the weights are
\begin{equation}
A_1\simeq f_0\simeq\frac n{K_1},\qquad A_2\simeq f_2\simeq\frac n{K_1}+\frac nN .
\end{equation}
Insert them in \eqref{eq:Ea}, cancel $n$, and multiply numerator and denominator by $NK_1$:
\begin{equation}
E_a\simeq\frac{NE_1+(N+K_1)E_2}{2(N+K_1)}
=\frac{E_2}{2}+\frac{E_1}{2}\,\frac{N}{N+K_1}.
\label{eq:cross}
\end{equation}
This contains two regimes.

\textbf{Low temperature, $K_1\ll N$.} Equation \eqref{eq:reduced} becomes
\begin{equation}
n\simeq\sqrt{K_1K_2}=N_c\,e^{-\beta(E_1+E_2)/2},\qquad E_a\simeq\frac{E_1+E_2}2 .
\label{eq:mid}
\end{equation}
The spin factors cancel, and the donor concentration drops out. Comparison with premise 5 puts the Fermi level at $E_c-(E_1+E_2)/2$, midway between the two donor levels.

\textbf{Higher temperature, $K_1\gg N\gg K_2$.} Equation \eqref{eq:reduced} becomes
\begin{equation}
n\simeq\sqrt{NK_2}=\sqrt{\frac{NN_c}{2}}\;e^{-\beta E_2/2},\qquad E_a\simeq\frac{E_2}2 .
\label{eq:half}
\end{equation}
Here $f_0\simeq n/K_1$ is small against $n/N$, so $f_2\simeq n/N$: each band electron leaves behind one $D^{2+}$. The two concentrations grow together, and their product is fixed by $K_2$. This halves the activation energy.

The changeover lies at $K_1=N$, where \eqref{eq:cross} gives $E_a\simeq E_2/2+E_1/4$.

\subsection*{Numerical illustration}

Consider a model of boron-doped Czochralski silicon with 10¹⁵ thermal double donors per cm$^3$. The ionisation energies are assumed to be $E_1=$ 70~meV and $E_2=$ 150~meV. The effective density of states of the conduction band is assumed to be 3 × 10¹⁹~cm$^{-3}$ at 300~K and is scaled as $T^{3/2}$. Three boron concentrations are compared at 50~K and 120~K.

The constants follow from \eqref{eq:K}. At 50~K, $K_1=$ 3.59 × 10¹¹~cm$^{-3}$ and $K_2=$ 775~cm$^{-3}$. At 120~K, $K_1=$ 1.74 × 10¹⁶~cm$^{-3}$ and $K_2=$ 1.90 × 10¹²~cm$^{-3}$. Thus $K_1\ll N$ at the lower temperature and $K_1\gg N\gg K_2$ at the higher one.

The table lists the numerical solution of \eqref{eq:neutral}, with $E_a$ from \eqref{eq:Ea} and $S$ from \eqref{eq:S}.

\begin{center}
\begin{tabular}{ccccc}
$T$ (K) & $N_A/N$ & $n$ (cm$^{-3}$) & $E_a$ (meV) & $S$ (meV)\\
\hline
50 & 0.50 & 3.59 × 10¹¹ & 69.9 & 76.4\\
50 & 1.0 & 1.67 × 10⁷ & 110.0 & 116.4\\
50 & 1.5 & 775 & 150.0 & 156.5\\
120 & 0.50 & 4.77 × 10¹⁴ & 4.7 & 5.7\\
120 & 1.0 & 4.15 × 10¹³ & 75.3 & 83.3\\
120 & 1.5 & 1.89 × 10¹² & 148.9 & 164.2\\
\end{tabular}
\end{center}

At 50~K the three activation energies agree with $E_1$, $(E_1+E_2)/2$ and $E_2$ to better than one part in a hundred.

At 120~K the sample with equal concentrations has an activation energy within one twentieth of $E_2/2=$ 75.0~meV. For this sample the reduced law \eqref{eq:reduced} gives $n=$ 4.24 × 10¹³~cm$^{-3}$, which lies above the solution of the cubic by less than one twentieth. The changeover condition $K_1=N$ is met at 88.6~K, where \eqref{eq:cross} gives $E_a\simeq$ 92.5~meV.

The sample with the least boron behaves differently at 120~K. Its $n/N$ exceeds $A_1+A_2$, so \eqref{eq:Ea} gives an activation energy below $E_1$. A line fitted there would not yield the ionisation energy of $D^{0}$.

Two premises can be checked within the model. The largest $n$ at each temperature is below one thousandth of $N_c$, in keeping with nondegenerate statistics. For the holes, take the compiled silicon gap of 1.12~eV (300~K; Wing 2021), assumed to keep this value at both temperatures, and an assumed valence-band density of states of 2 × 10¹⁹~cm$^{-3}$ at 300~K, also scaled as $T^{3/2}$. With $np=N_cN_v\,e^{-\beta E_g}$, the hole concentration $p$ is below one millionth of $n$ in every row of the table.